# Why Equal Areal Mass Does Not Give Equal Ion Range

An oxide mask must be thick enough to keep an implant out of the silicon beneath it. If the range is known in silicon but the mask is silicon dioxide, a quick conversion assumes that equal masses per unit area stop ions equally:

$$R_{\rm ox}=R_{\rm Si}\,\frac{\rho_{\rm Si}}{\rho_{\rm ox}} .$$

Here $R$ is the mean projected range, the mean final displacement along the initial direction, and $\rho$ is the mass density. The mask thickness, and the dose expected to leak through it, depend on whether this rule holds.

## A counter-example: arsenic at 100 keV

Take amorphous silicon with $\rho_{\rm Si}=2.33$ g/cm³ and amorphous SiO₂ with $\rho_{\rm ox}=2.20$ g/cm³. The ion meets atoms in independent binary collisions and loses energy continuously to electrons between them. It is counted as stopped below $E_c=30$ eV. Each target is infinite, so no surface enters the definition of range.

The transport equation derived below gives $R_{\rm Si}=68.4$ nm and $R_{\rm ox}=67.5$ nm. The mass rule predicts

$$68.44\ {\rm nm}\times\frac{2.33}{2.20}=72.5\ {\rm nm},$$

which is 7.4% above the model's oxide range. In terms of the areal mass $X=\rho R$, silicon needs 15.9 µg/cm² and oxide 14.8 µg/cm², a ratio of 0.931.

Following 20,000 ions per target through random collisions gives $68.6\pm0.2$ nm and $67.7\pm0.2$ nm, where the uncertainties are standard errors. The two areal ranges differ by 21 standard errors, so the discrepancy is not sampling noise.

Two changes are hidden in the ratio 0.931. The mean path length, measured along the bent track, is 78.1 nm in silicon and 74.6 nm in oxide. Its areal ratio is 0.901: oxide stops the ion in about 10% less mass. The projected range is a fraction 0.876 of the path in silicon and 0.905 in oxide, so tracks in oxide are straighter. The ratio of these fractions is 1.033, and

$$0.901\times1.033=0.931 .$$

Stronger stopping shortens the range, and weaker deflection returns about 30% of the loss.

## Why stopping per mass changes

Use Hartree atomic units. Let the ion have atomic number $Z_1$, mass $M_1$, speed $v$ and energy $E=M_1v^2/2$, and let the struck atom have $Z_2$ and $M_2$. In the centre-of-mass frame the atom moves at speed $V=M_1v/(M_1+M_2)$ before and after the collision, and its velocity turns by the angle $\theta$. The change of its velocity has magnitude $2V\sin(\theta/2)$. This is its recoil speed in the laboratory, where it started at rest. The energy transferred is therefore

$$T=\tfrac12M_2\,4V^2\sin^2\frac\theta2
=\gamma E\sin^2\frac\theta2,\qquad
\gamma=\frac{4M_1M_2}{(M_1+M_2)^2}.$$

The interaction is taken as $Z_1Z_2\Phi(r/a)/r$, where $\Phi$ is the universal screening function and $a=0.8854/(Z_1^{0.23}+Z_2^{0.23})$. Measure distance as $x=r/a$ and impact parameter as $b=p/a$. The centre-of-mass energy is $EM_2/(M_1+M_2)$; divided by $Z_1Z_2/a$ it becomes

$$\varepsilon=\frac{aM_2E}{Z_1Z_2(M_1+M_2)} .$$

The classical orbit then gives

$$\theta=\pi-2b\int_{x_0}^{\infty}
\frac{dx}{x^2\sqrt{1-\Phi(x)/(\varepsilon x)-b^2/x^2}},$$

where $x_0$ is the distance of closest approach. Hence $\theta$ depends on $\varepsilon$ and $b$ alone. The nuclear stopping cross section is the transfer summed over impact parameters:

$$S_n=\int T\,d\sigma=2\pi\gamma E\int\sin^2\frac\theta2\,p\,dp
=\pi a^2\gamma E\int\sin^2\frac\theta2\,d(b^2).$$

Define $s_n(\varepsilon)=\varepsilon\int\sin^2(\theta/2)\,d(b^2)$. Substituting $\gamma$ and $\varepsilon$,

$$S_n=\pi a^2\,\frac{4M_1M_2E}{(M_1+M_2)^2}\,
\frac{Z_1Z_2(M_1+M_2)}{aM_2E}\,s_n
=4\pi aZ_1Z_2\frac{M_1}{M_1+M_2}s_n(\varepsilon).$$

The calculation cuts collisions off at $b=12$, so that the total cross section is finite. The absolute ranges depend slightly on this choice and on $E_c$. Both arsenic ranges rise by 0.7 nm for $b=8$ and fall by about 0.15 nm for $b=20$; they rise by 0.2 nm for $E_c=10$ eV and fall by 0.3 nm for $E_c=100$ eV. The areal ratio stays within 0.001 of 0.931 in all four cases. Division by the atomic mass gives

$$\frac{S_n}{M_2}=4\pi aZ_1\,\frac{Z_2}{M_2}\,
\frac{M_1}{M_1+M_2}\,s_n(\varepsilon).$$

The mass rule draws its plausibility from $Z_2/M_2$, which is nearly the same for oxygen and silicon: their ratio is 1.003. The other factors differ. For arsenic, the oxygen-to-silicon ratio of $a$ is 1.058, and that of $1/(M_1+M_2)$ is $103.0/90.9=1.133$. The product of the three ratios is 1.20. At 100 keV the computed nuclear stopping per mass is 6.14 MeV cm²/mg for oxygen and 5.18 MeV cm²/mg for silicon, a ratio of 1.18. The small remainder is the ratio of the two values of $s_n$. At 10 keV the ratio is $5.10/4.06=1.26$.

Electronic stopping is modelled by the Lindhard–Scharff law,

$$S_e=\frac{8\pi Z_1^{7/6}Z_2\,v}
{(Z_1^{2/3}+Z_2^{2/3})^{3/2}} .$$

Per mass, the nearly common factor $Z_2/M_2$ is again accompanied by one that is not common. The oxygen-to-silicon ratio is 1.20 at every energy where this law is used.

Now add the atoms in proportion to their mass fractions, $w_{\rm O}=0.533$ and $w_{\rm Si}=0.467$. This assumes that bonding does not change the atomic contributions. At 100 keV, in MeV cm²/mg,

$$s_{\rm Si}=5.18+1.22=6.40,$$

$$s_{\rm ox}=0.467(6.40)+0.533(6.14+1.46)=7.04 .$$

Oxide thus has 10% more stopping per areal mass. The same sum at 10 keV gives 5.04 against 4.44, or 13% more. The reciprocals of these two ratios, 0.91 and 0.88, bracket the computed areal path ratio of 0.90.

## The equation for projected range

Let $n_j$ be the number density of atom type $j$, and follow an ion over a first path element $\delta$. It advances by $\delta$. With probability $n_j\,d\sigma_j\,\delta$ it loses $T$ and turns through a laboratory angle $\phi$. Its mean later displacement then lies along its new direction, because the medium is isotropic, and has the component $\cos\phi\,R(E-T)$ along the old one. To first order in $\delta$,

$$\begin{aligned}
R(E)={}&\delta+\Big(1-\delta\sum_jn_j\!\int\!d\sigma_j\Big)
R\Big(E-\delta\sum_jn_jS_{e,j}\Big)\\
&+\delta\sum_jn_j\!\int\!d\sigma_j\,\cos\phi\,R(E-T).
\end{aligned}$$

Expand the middle term as $R(E)-\delta\sum_jn_jS_{e,j}R'(E)-\delta\sum_jn_j\int d\sigma_j\,R(E)$, cancel $R(E)$, and divide by $\delta$:

$$1=\sum_jn_j\left\{\int d\sigma_j
\left[R(E)-\cos\phi\,R(E-T)\right]+S_{e,j}R'(E)\right\}.$$

Here $R=0$ below $E_c$. Replacing $\cos\phi$ by 1 gives the mean path length instead.

**Fixed composition.** Since $n_j=\rho w_j/M_j$, putting $R=X/\rho$ cancels $\rho$ in every term:

$$1=\sum_j\frac{w_j}{M_j}\left\{\int d\sigma_j
\left[X(E)-\cos\phi\,X(E-T)\right]+S_{e,j}X'(E)\right\}.$$

For a denser or more porous form of the same composition, $X$ is unchanged and the mass rule is exact within this model. The result requires atomic cross sections that do not depend on density, and pores too fine to matter individually. A change of composition alters the weights $w_j/M_j$ given to different cross sections, and the argument no longer applies.

## Deflection and the first-order equation

Momentum conservation fixes $\cos\phi$. The recoil momentum squared is $2M_2T$, and it equals the squared difference of the ion's momenta before and after:

$$2M_2T=2M_1E+2M_1(E-T)-4M_1\sqrt{E(E-T)}\cos\phi .$$

Divide by $2M_1E$ and write $t=T/E$, $\mu=M_2/M_1$. Then $\mu t=2-t-2\sqrt{1-t}\cos\phi$, so

$$\cos\phi=\frac{1-(1+\mu)t/2}{\sqrt{1-t}} .$$

With $(1-t)^{-1/2}=1+t/2+3t^2/8+\cdots$, multiplication gives

$$1-\cos\phi=\frac{\mu t}{2}-\frac{(1-2\mu)t^2}{8}+\cdots .$$

To leading order the transport cross section is

$$\sigma_{\rm tr}=\int(1-\cos\phi)\,d\sigma
\approx\frac{\mu}{2E}\int T\,d\sigma=\frac{\mu S_n}{2E}.$$

For arsenic, $\mu$ is 0.375 on silicon and 0.214 on oxygen. Both lie below 1/2, so the quadratic term reduces the deflection. With all higher terms kept as well, $\sigma_{\rm tr}$ at 100 keV is 0.87 of the leading value for silicon and 0.79 for oxygen.

Also expand $X(E-T)\approx X-TX'$. To first order in $T$,

$$X-\cos\phi\,X(E-T)\approx(1-\cos\phi)X+TX' .$$

Integrating over collisions and adding electronic loss gives

$$s\,X'+\kappa X=1,$$

$$s=\sum_jw_j\frac{S_{n,j}+S_{e,j}}{M_j},\qquad
\kappa=\sum_j\frac{w_j}{M_j}\frac{M_j}{M_1}\frac{S_{n,j}}{2E}
=\sum_jw_j\frac{S_{n,j}}{2EM_1}.$$

The target mass cancels in $\kappa$. Stopping per areal mass contains $S_{n,j}/M_j$, whereas deflection per areal mass contains $S_{n,j}$ itself. If two atoms of unequal mass have the same nonzero nuclear stopping per mass, their deflections per mass therefore differ at this order.

To solve the equation, divide by $s$ and multiply by $\exp\int_{E_c}^{E}(\kappa/s)\,dE''$. The left side becomes the derivative of $X$ times this factor. Integration from $X(E_c)=0$ yields

$$X(E)=\int_{E_c}^{E}\frac{dE'}{s(E')}
\exp\left[-\int_{E'}^{E}\frac{\kappa(E'')}{s(E'')}dE''\right].$$

This gives 66.0 nm in silicon and 65.5 nm in oxide, which are 3.6% and 2.9% below the full equation. When the target masses in oxide are artificially reduced tenfold, so that transfers become small, the difference falls well below 1%. For the real masses, the first-order ranges give an areal ratio of 0.938, close to the 0.931 of the full equation. The first-order equation is thus suited to explaining the effect, while the quoted ranges come from the full one.

## The correct general statement

**Statement.** In the first-order model, let $\Delta s=s_{\rm ox}-s_{\rm Si}$ and $\Delta\kappa=\kappa_{\rm ox}-\kappa_{\rm Si}$. The mass rule holds at every energy from $E_c$ to $E$ if and only if

$$\Delta s\,X'_{\rm Si}+\Delta\kappa\,X_{\rm Si}=0$$

throughout that interval. Equality of both $s$ and $\kappa$ is sufficient.

**Proof.** Let $D=X_{\rm ox}-X_{\rm Si}$. Insert $X_{\rm ox}=X_{\rm Si}+D$ into the oxide equation and subtract the silicon equation:

$$s_{\rm ox}D'+\kappa_{\rm ox}D
=-\left(\Delta s\,X'_{\rm Si}+\Delta\kappa\,X_{\rm Si}\right).$$

If the rule holds throughout, $D=D'=0$ and the right side vanishes. Conversely, if the right side vanishes, the equation is homogeneous with $D(E_c)=0$, and its solution is $D=0$. This proves the statement.

At one chosen energy the rule can also hold by accident, if positive and negative contributions at lower energies cancel in $D(E)$. Agreement at one energy therefore does not prove that the rule holds at another.

For arsenic at 100 keV the sizes can be read off. The numbers above give $\Delta s/s_{\rm Si}=0.10$. Multiplying the stopping-per-mass ratio, 1.184 before rounding, by the mass ratio $16.0/28.1$ gives $S_{n,\rm O}/S_{n,\rm Si}=0.674$, so $\kappa_{\rm ox}/\kappa_{\rm Si}=0.467+0.533(0.674)=0.83$. With the first-order silicon range, $X_{\rm Si}=0.0154$ mg/cm² and

$$\kappa_{\rm Si}X_{\rm Si}
=\frac{0.375\times5.18}{2\times0.100}\times0.0154=0.15 .$$

The silicon equation then gives $s_{\rm Si}X'_{\rm Si}=0.85$. The two terms in the criterion are $0.10\times0.85=0.085$ and $-0.17\times0.15=-0.026$. They oppose each other but do not cancel.

## Two limits

**Deflection alone.** Suppose that both atoms had the same constant nuclear stopping per mass, $s_0$, with no electronic loss. Then $\kappa=\bar\mu s_0/(2E)$, where $\bar\mu=\sum_jw_jM_j/M_1$. For $E_c\to0$, try $X=cE$:

$$s_0c+\frac{\bar\mu s_0c}{2}=1,\qquad
X=\frac{E}{s_0(1+\bar\mu/2)} .$$

For arsenic $\bar\mu=0.375$ in silicon and $0.467(0.375)+0.533(0.214)=0.289$ in oxide. The areal ranges would have the ratio $1.187/1.144=1.04$, although the stopping per mass is identical. Matching stopping is thus not enough. The full calculation gives a factor of 1.033 for the projection, in the same direction. It also includes electronic loss, energy-dependent stopping and large transfers, so the closeness of the two numbers is not a test of this estimate.

**Electronic stopping alone.** If nuclear collisions are negligible but the Lindhard–Scharff law still applies, then $\kappa=0$ and $X=\int dE/s$. The ratio of electronic stopping per mass is $0.467+0.533(1.20)=1.11$ at all energies, so the areal range ratio is 0.90. The mass rule then overestimates the oxide range by 11%.

## What the error does to a mask

For a 110 nm oxide mask, equal areal mass corresponds to 103.9 nm of silicon. In the simulations, $3.1\pm0.1\%$ of ions come to rest beyond 110 nm in oxide, while $8.0\pm0.2\%$ come to rest beyond 103.9 nm in silicon. The mass rule overstates this fraction by a factor of 2.6, much more than the 7.4% error in the mean.

The width contributes as well. The standard deviation of depth is 24.1 nm in silicon, which the rule converts to 25.5 nm in oxide; the simulated oxide value is 21.3 nm. The mask depth lies 2.0 standard deviations beyond the mean in oxide, but the rule places it only 1.5 beyond.

Here the error leads to a thicker mask than the model requires. In the opposite conversion, from oxide to silicon, the rule gives $67.5\times2.20/2.33=63.7$ nm instead of 68.4 nm. A silicon layer sized that way would be too thin.

The size of the error depends on the implant. With the same stopping laws, the rule overestimates the oxide range by about 9% both for boron at 30 keV and for phosphorus at 60 keV. Ion and energy both change between these cases, so they do not isolate a trend with ion mass. These values lean more heavily on the electronic law than the arsenic value does. Changing oxygen's electronic stopping by 20% either way moves the error between 4% and 15% for boron and between 6% and 12% for phosphorus. Raising silicon's electronic stopping alone by a factor of 1.5 shortens the boron range in silicon from 131 to 110 nm and brings the error to about $-0.5\%$, so for boron the model does not fix even the sign.

## How far the model can be trusted

The densities are rough typical values for silicon and thermal oxide. An arsenic energy of 100 keV is high for modern shallow source and drain regions. At a dose of $10^{15}$ cm⁻², a 3.1% fraction is still about $3\times10^{13}$ cm⁻², so 110 nm is a test thickness and not a recommended mask. The fraction also refers to continuous oxide; exchange of ions across a real oxide–silicon interface is left out.

The stopping laws are approximate. Scaling all electronic stopping by 0.7 or 1.3 leaves the areal range ratio at 0.93, because oxygen exceeds silicon by similar factors in both stopping channels. Changing oxygen's electronic stopping alone by 20% either way, as a rough allowance for bonding, moves the ratio between 0.945 and 0.918. For arsenic at 100 keV the range error of the mass rule then lies between 6% and 9%, and the factor by which the rule overstates the fraction beyond 110 nm lies between about 2.3 and 3.2. Changing all screening lengths by 10% shifts the ratio by about 0.001.

The assumption most clearly broken in a device wafer is that silicon is amorphous. The estimated critical angle for channelling along a $\langle100\rangle$ axis is 3.7° at 100 keV. Ions that enter or scatter into channels can travel deeper, and the present calculation does not determine by how much. The silicon fraction of 8.0% must therefore not be applied to a crystalline wafer.

Two other neglected effects can be estimated at this dose. The peak arsenic concentration is about 0.3% of the host atoms in oxide, and sputtering removes about 0.2 nm of silicon per unit of sputtering yield. For a mask calculation, the whole depth distribution, including its deep tail, should be computed for the oxide's own composition; mass scaling may then be used to adjust for its density. The numerical output follows.

## Computed values

```
As energy: 100 keV; stopping cutoff: 30 eV
Density Si, SiO2: 2.33, 2.20 g/cm3
Oxygen mass fraction in SiO2: 0.5326
Largest Coulomb quadrature error: 1.7e-11
Largest universal-stopping fit difference: 0.82 %
Si at 10 keV, nuclear/electronic stopping per mass: 4.058/0.386 MeV cm2/mg
O at 10 keV, nuclear/electronic stopping per mass: 5.096/0.463 MeV cm2/mg
Si at 100 keV, nuclear/electronic stopping per mass: 5.182/1.220 MeV cm2/mg
O at 100 keV, nuclear/electronic stopping per mass: 6.138/1.464 MeV cm2/mg
Si transport section / small-transfer value: 0.8663
O transport section / small-transfer value: 0.7939
Si projected range, backward equation: 68.44 nm
Si projected range, simulation: 68.59 +/- 0.17 nm
Si path, backward/simulation: 78.11/78.18 nm
Si first-order projected range: 65.98 nm
Si depth straggle: 24.10 nm; projection factor: 0.8763
SiO2 projected range, backward equation: 67.48 nm
SiO2 projected range, simulation: 67.67 +/- 0.15 nm
SiO2 path, backward/simulation: 74.55/74.70 nm
SiO2 first-order projected range: 65.54 nm
SiO2 depth straggle: 21.30 nm; projection factor: 0.9052
First-order error with target masses x0.1: -0.10 %
Oxide range by mass rule: 72.49 nm
Mass-rule range error: 7.43 %
Areal projected-range ratio SiO2/Si: 0.9309
Areal path ratio SiO2/Si: 0.9012
Projection-factor ratio SiO2/Si: 1.0330
Areal range gap: 21.1 standard errors
Mask: 110 nm oxide; equal-mass Si: 103.86 nm
Fraction beyond mask depth in oxide: 3.06 +/- 0.12 %
Fraction inferred by mass rule: 7.99 +/- 0.19 %
B 30 keV, Si/SiO2 range: 130.69/126.66 nm; rule error: 9.27 %
P 60 keV, Si/SiO2 range: 85.38/83.08 nm; rule error: 8.85 %
Areal range ratio, all electronic x0.7/x1.3: 0.9314/0.9304
Areal range ratio, oxygen electronic x0.8/x1.2: 0.9446/0.9177
Areal range ratio, screening length x0.9/x1.1: 0.9301/0.9316
Estimated Si <100> channelling angle: 3.65 degrees
At 1e+15 cm-2, Gaussian peak As/host atoms: 0.283 %
Si recession per unit sputter yield: 0.200 nm
Ending above surface plane, Si/SiO2: 0.00/0.00 %
Ion speed / electronic-law limit: 0.0225
```
